**Rotating-disc mass transfer at small Schmidt number**

The program tests the limit $k\to A\sqrt{\nu\omega}$ as $\mathrm{Sc}=\nu/D\to0$, where $k$ is the flux to the disc divided by the far concentration, $\nu$ the kinematic viscosity, $\omega$ the angular speed and $D$ the diffusivity. It finds $A=0.88447$ both from the boundary-value problem of the flow and from an exponential series, and asserts that the two agree. It also asserts that the similarity flow satisfies continuity and the radial and azimuthal momentum equations at sample points, within finite-difference error. Direct integration of the transport equation is compared with the integral formula, the species balance and the finite-gap result, and the remainders of the small-Sc expansion are required to scale correctly. The hard-sphere diffusivity is compared with a velocity-space quadrature. The output shows $k/\sqrt{\nu\omega}$ falling from 0.8843 at $\mathrm{Sc}=10^{-4}$ to 0.2275 at $\mathrm{Sc}=3$. With the first-order hard-sphere diffusivity and the assumed collision diameters, the full coefficient is about 0.26 of the limit for trimethylgallium in hydrogen and about 0.83 for atomic hydrogen in argon. The second value is somewhat low, because the first-order formula underestimates $D$ for a very light species in a heavy carrier. The program also prints estimates of thermal diffusion, property variation, buoyancy and other effects left out of the GaAs example.

## Check in Python

```python
"""
Mass transfer to an infinite rotating disc at small Schmidt number.

Result under test: k / sqrt(nu*omega) -> A = -H(infinity) = 0.884...
as Sc = nu/D -> 0, in unbounded gas.
k: flux to the disc / far concentration; nu: kinematic viscosity;
omega: angular speed; D: diffusivity; zeta = z*sqrt(omega/nu).
Velocities: radial r*omega*F, azimuthal r*omega*G, axial sqrt(nu*omega)*H.
P is the integral of H from the disc. kappa means k/sqrt(nu*omega).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, simpson
from scipy.optimize import fsolve

EDGE = 20.0  # beyond this zeta the flow is a uniform axial inflow


# ---------- flow from the boundary-value problem ----------
def flow_equations(z, y):
    F, dF, G, dG, H, P = y
    return np.array([dF, F**2 - G**2 + H*dF, dG, 2*F*G + H*dG, -2*F, H])


def flow_conditions(a, b):
    return np.array([a[0], a[2] - 1, a[4], a[5], b[0], b[2]])


mesh = np.linspace(0, EDGE, 401)
decay = np.exp(-mesh)
guess = np.array([0.5*mesh*decay, 0.5*(1 - mesh)*decay, decay, -decay,
                  -0.88*(1 - decay), -0.88*(mesh - 1 + decay)])
flow = solve_bvp(flow_equations, flow_conditions, mesh, guess,
                 tol=1e-8, max_nodes=30000)
assert flow.success
A = -flow.sol(EDGE)[4]
grid = np.linspace(0, EDGE, 8001)
profiles = flow.sol(grid)
H_grid, P_grid = profiles[4], profiles[5]


# ---------- far inflow from a series in exp(-A*zeta) ----------
def series_wall_error(unknowns, terms=80):
    a, f1, g1 = unknowns
    f, g, h = np.zeros(terms + 1), np.zeros(terms + 1), np.zeros(terms + 1)
    f[1], g[1], h[1] = f1, g1, 2*f1/a
    for n in range(2, terms + 1):
        i = np.arange(1, n)
        j = n - i
        scale = a*a*n*(n - 1)
        f[n] = np.sum(f[i]*f[j] - g[i]*g[j] - a*j*h[i]*f[j])/scale
        g[n] = np.sum(2*f[i]*g[j] - a*j*h[i]*g[j])/scale
        h[n] = 2*f[n]/(n*a)
    return [f.sum(), g.sum() - 1, h.sum() - a]


series_root, _, series_flag, _ = fsolve(series_wall_error, [0.9, 0.9, 1.2],
                                        full_output=True)
A_series = series_root[0]
assert series_flag == 1
assert abs(A_series - A) < 1e-5
assert abs(A - 0.884) < 0.0006


# ---------- similarity flow against Navier-Stokes, physical variables ----------
def first(f, x, h=0.01):
    return (f(x + h) - f(x - h))/(2*h)


def second(f, x, h=0.01):
    return (f(x + h) - 2*f(x) + f(x - h))/h**2


nu_t, om_t, r_t = 0.3, 2.0, 1.7


def velocity(r, z):
    s = flow.sol(z*np.sqrt(om_t/nu_t))
    return np.array([r*om_t*s[0], r*om_t*s[2], np.sqrt(nu_t*om_t)*s[4]])


for z_t in (0.2, 0.6, 1.3):
    u, v, w = velocity(r_t, z_t)
    d_r = first(lambda r: velocity(r, z_t), r_t)
    d_z = first(lambda z: velocity(r_t, z), z_t)
    d_rr = second(lambda r: velocity(r, z_t), r_t)
    d_zz = second(lambda z: velocity(r_t, z), z_t)
    viscous = nu_t*(d_rr + d_r/r_t + d_zz)
    radial = u*d_r[0] + w*d_z[0] - v*v/r_t - viscous[0] + nu_t*u/r_t**2
    azimuthal = u*d_r[1] + w*d_z[1] + u*v/r_t - viscous[1] + nu_t*v/r_t**2
    continuity = d_r[0] + u/r_t + d_z[2]
    # second-order difference error on a step of 0.01 sets the tolerance
    assert abs(radial) < 2e-3*om_t**2*r_t
    assert abs(azimuthal) < 2e-3*om_t**2*r_t
    assert abs(continuity) < 2e-3*om_t


# ---------- mass transfer: integral formula and direct integration ----------
def resistance_integral(Sc):
    tail = np.exp(Sc*P_grid[-1])/(Sc*A)
    return simpson(np.exp(Sc*P_grid), x=grid) + tail


def kappa_integral(Sc):
    return 1/(Sc*resistance_integral(Sc))


def transport(Sc, outer=None, drift=None):
    """Integrate outward from an absorbing disc with unit wall gradient.
    drift(zeta): thermal-diffusion factor times d(ln T)/d(zeta).
    Returns kappa and the part of the supply thrown outward."""
    if outer is None:
        outer = EDGE + 30/(A*Sc)

    def near(z, y):
        s = flow.sol(z)
        slope = y[1] - (drift(z)*y[0] if drift else 0.0)
        return [slope, Sc*s[4]*slope, 2*s[0]*y[0]]

    def far(z, y):
        return [y[1], -Sc*A*y[1], 0.0]

    inner = solve_ivp(near, (0, EDGE), [0.0, 1.0, 0.0], method="DOP853",
                      rtol=1e-9, atol=1e-11, max_step=0.2)
    rest = solve_ivp(far, (EDGE, outer), inner.y[:, -1], method="DOP853",
                     rtol=1e-9, atol=1e-11)
    assert inner.success and rest.success
    c_outer, _, thrown = rest.y[:, -1]
    return 1/(Sc*c_outer), thrown/c_outer


Sc_table = [0.0001, 0.001, 0.01, 0.1, 1.0, 3.0]
table = []
for Sc in Sc_table:
    kappa, thrown = transport(Sc)
    assert abs(kappa/kappa_integral(Sc) - 1) < 1e-5
    assert abs(kappa + thrown - A) < 1e-5
    assert kappa < A
    table.append((Sc, kappa, thrown))
assert all(table[i][1] > table[i+1][1] for i in range(len(table) - 1))
assert abs(table[0][1]/A_series - 1) < 5e-4
assert abs(table[0][1]/table[1][1] - 1) < 3e-3  # D changes tenfold

# small-Sc expansion: remainder must fall as the next power of Sc
B = simpson(H_grid + A, x=grid)
M = simpson(grid*(H_grid + A), x=grid)
C = A*M + B*B/2


def remainder(Sc, order):
    value = 1 - B*Sc + (C*Sc**2 if order == 2 else 0)
    return kappa_integral(Sc)/A - value


ratio_first = remainder(0.01, 1)/remainder(0.005, 1)
ratio_second = remainder(0.01, 2)/remainder(0.005, 2)
assert 3.7 < ratio_first < 4.3
assert 7.2 < ratio_second < 8.8

# finite inlet distance: the two limits do not commute
gap_test = transport(1e-4, outer=1e4)[0]
assert abs(gap_test*(1 - np.exp(-A*1e-4*1e4))/A - 1) < 1e-3
near_gap = transport(1e-4, outer=100.0)[0]
assert abs(near_gap*1e-4*100 - 1) < 0.01


# ---------- hard-sphere diffusivity ----------
def diffusivity(number_density, diameter, reduced_mass, thermal_energy):
    return 3/(8*number_density*diameter**2)*np.sqrt(
        thermal_energy/(2*np.pi*reduced_mass))


# friction on a slowly drifting species by quadrature over relative velocity
nodes, weights = np.polynomial.legendre.leggauss(80)
speed, speed_w = 6*(nodes + 1), 6*weights
g, cosine = np.meshgrid(speed, nodes, indexing="ij")
u_drift = 0.01
density = np.exp(-(g*g - 2*g*u_drift*cosine + u_drift**2)/2)/(2*np.pi)**1.5
force = np.sum(np.outer(speed_w, weights)*2*np.pi*g**4*cosine*density)
D_friction = 1/(np.pi*force/u_drift)
assert abs(D_friction/diffusivity(1, 1, 1, 1) - 1) < 1e-4

# ---------- worked example: rough typical reactor values ----------
kB, amu = const.k, const.atomic_mass
torr = const.atm/760
pressure_torr, rpm = 76.0, 1500.0
T_in, T_wafer = 300.0, 950.0
radius, gap = 0.10, 0.07
fraction = 1e-4
lattice_nm = 0.565
alpha_T, prandtl = 1.0, 0.7
omega = rpm*2*np.pi/60
pressure = pressure_torr*torr
m_TMG, m_H2, m_H, m_Ar = 114.8*amu, 2.016*amu, 1.008*amu, 39.95*amu
visc_H2, visc_Ar = 9.0e-6, 2.3e-5
sigma_TMG_H2, sigma_H_Ar = 0.43e-9, 0.30e-9
visc_power = 0.7


def gas_case(T, viscosity_300, m_carrier, m_species, sigma):
    n = pressure/(kB*T)
    nu = viscosity_300*(T/300)**visc_power/(n*m_carrier)
    reduced = m_carrier*m_species/(m_carrier + m_species)
    D = diffusivity(n, sigma, reduced, kB*T)
    ceiling = A*np.sqrt(nu*omega)
    k = kappa_integral(nu/D)*np.sqrt(nu*omega)
    return n, nu, D, nu/D, ceiling, k


n, nu, D, Sc_ga, ceiling, k_ga = gas_case(T_in, visc_H2, m_H2, m_TMG,
                                       sigma_TMG_H2)
volume_per_Ga = (lattice_nm*1e-9)**3/4
rate_ceiling = ceiling*fraction*n*volume_per_Ga*1e9
rate = k_ga*fraction*n*volume_per_Ga*1e9
hot = gas_case(T_wafer, visc_H2, m_H2, m_TMG, sigma_TMG_H2)
rate_hot = hot[5]*fraction*hot[0]*volume_per_Ga*1e9
_, nu_Ar, D_H, Sc_H, ceiling_H, k_H = gas_case(T_in, visc_Ar, m_Ar, m_H,
                                            sigma_H_Ar)
assert Sc_H < 0.3 < 1 < Sc_ga

# thermal diffusion with the temperature profile of the same flow
heat_integral = resistance_integral(prandtl)


def thermal_drift(z):
    P_here = flow.sol(z)[5]
    dT = -(T_wafer - T_in)*np.exp(prandtl*P_here)/heat_integral
    return alpha_T*dT/np.interp(z, grid, T_grid)


heat = np.exp(prandtl*P_grid)
covered = np.concatenate(([0.0], np.cumsum((heat[1:] + heat[:-1])/2
                                         * np.diff(grid))))
T_grid = T_in + (T_wafer - T_in)*(1 - covered/heat_integral)
kappa_soret, thrown_soret = transport(Sc_ga, drift=thermal_drift)
assert abs(kappa_soret + thrown_soret - A) < 1e-5
soret_ratio = kappa_soret/kappa_integral(Sc_ga)

layer = np.sqrt(nu/omega)
buoyancy = const.g*(T_wafer/T_in - 1)/(omega**1.5*np.sqrt(nu))
reynolds = omega*radius**2/nu
gap_H = np.exp(-A*Sc_H*gap*np.sqrt(omega/nu_Ar))
gap_ga = np.exp(-A*Sc_ga*gap/layer)
impact_speed = np.sqrt(8*kB*T_wafer/(np.pi*m_TMG))/4
sticking_equal = k_ga/impact_speed
standard_flow = (ceiling*np.pi*radius**2*pressure/const.atm
                 * 273.15/T_in*60*1000)

# ---------- printed results ----------
print(f"A, boundary-value problem: {A:.5f}")
print(f"A, exponential series: {A_series:.5f}")
print(f"B: {B:.4f}; M: {M:.4f}; Sc^2 coefficient: {C:.4f}")
print(f"Remainder ratios on halving Sc: {ratio_first:.2f}, {ratio_second:.2f}")
print("Sc, k/sqrt(nu omega), outward loss/sqrt(nu omega):")
for Sc, kappa, thrown in table:
    print(f"  {Sc:.4f}  {kappa:.5f}  {thrown:.5f}")
print(f"Sc=1e-4, inlet at zeta=100: kappa = {near_gap:.2f}")
print(f"Sc=1e-4, inlet at zeta=10000: kappa = {gap_test:.4f}")
print("Inputs, rough typical values:")
print(f"  pressure {pressure_torr:.0f} Torr; rotation {rpm:.0f} rpm")
print(f"  inlet {T_in:.0f} K; wafer {T_wafer:.0f} K")
print(f"  disc radius {radius*100:.0f} cm; inlet gap {gap*100:.0f} cm")
print(f"  trimethylgallium mole fraction {fraction:.1e}")
print(f"  GaAs lattice constant {lattice_nm:.3f} nm")
print(f"  viscosity at 300 K: H2 {visc_H2:.1e}, Ar {visc_Ar:.1e} Pa s")
print(f"  viscosity temperature exponent {visc_power:.1f}")
print(f"  collision diameter TMGa-H2 {sigma_TMG_H2*1e9:.2f} nm")
print(f"  collision diameter H-Ar {sigma_H_Ar*1e9:.2f} nm")
print(f"  thermal-diffusion factor {alpha_T:.1f}; Prandtl {prandtl:.1f}")
print(f"Angular speed: {omega:.1f} rad/s")
print("Trimethylgallium in hydrogen, inlet properties:")
print(f"  nu {nu*1e4:.2f} cm2/s; D {D*1e4:.2f} cm2/s; Sc {Sc_ga:.2f}")
print(f"  flow length sqrt(nu/omega): {layer*100:.3f} cm")
print(f"  k: limit {ceiling*100:.1f} cm/s; full {k_ga*100:.1f} cm/s")
print(f"  full/limit: {k_ga/ceiling:.3f}")
print(f"  precursor density: {fraction*n*1e-6:.3e} cm^-3")
print(f"  volume per Ga: {volume_per_Ga*1e27:.4f} nm^3")
print(f"  growth: ceiling {rate_ceiling:.2f} nm/s; full {rate:.2f} nm/s")
print(f"  full growth rate: {rate*3.6:.2f} um/h")
print(f"  carrier drawn in: {standard_flow:.0f} standard L/min")
print("Atomic hydrogen in argon:")
print(f"  nu {nu_Ar*1e4:.2f} cm2/s; D {D_H*1e4:.2f} cm2/s; Sc {Sc_H:.3f}")
print(f"  k: limit {ceiling_H*100:.2f} cm/s; full {k_H*100:.2f} cm/s")
print(f"  full/limit: {k_H/ceiling_H:.3f}")
print(f"  layer D/k_limit: {D_H/ceiling_H*100:.2f} cm")
print(f"  inlet-gap term exp(-A Sc gap): {gap_H:.1e}")
print("Neglected effects, GaAs case:")
print(f"  thermal diffusion multiplies k by {soret_ratio:.3f}")
print(f"  growth with wafer-temperature properties, hard-sphere D: {rate_hot:.2f} nm/s")
print(f"  buoyancy/rotation parameter: {buoyancy:.2f}")
print(f"  disc Reynolds number: {reynolds:.0f}")
print(f"  flow length/disc radius: {layer/radius:.3f}")
print(f"  inlet-gap term: {gap_ga:.1e}")
print(f"  sticking for equal resistance, inlet gas density: {sticking_equal:.1e}")
print(f"  precursor flux/(gas number density*k): {fraction:.1e}")
print("success")
```

It prints:

```
A, boundary-value problem: 0.88447
A, exponential series: 0.88447
B: 1.6109; M: 2.2168; Sc^2 coefficient: 3.2582
Remainder ratios on halving Sc: 3.96, 7.92
Sc, k/sqrt(nu omega), outward loss/sqrt(nu omega):
  0.0001  0.88433  0.00014
  0.0010  0.88305  0.00142
  0.0100  0.87051  0.01397
  0.1000  0.76581  0.11866
  1.0000  0.39625  0.48823
  3.0000  0.22753  0.65695
Sc=1e-4, inlet at zeta=100: kappa = 100.43
Sc=1e-4, inlet at zeta=10000: kappa = 1.5064
Inputs, rough typical values:
  pressure 76 Torr; rotation 1500 rpm
  inlet 300 K; wafer 950 K
  disc radius 10 cm; inlet gap 7 cm
  trimethylgallium mole fraction 1.0e-04
  GaAs lattice constant 0.565 nm
  viscosity at 300 K: H2 9.0e-06, Ar 2.3e-05 Pa s
  viscosity temperature exponent 0.7
  collision diameter TMGa-H2 0.43 nm
  collision diameter H-Ar 0.30 nm
  thermal-diffusion factor 1.0; Prandtl 0.7
Angular speed: 157.1 rad/s
Trimethylgallium in hydrogen, inlet properties:
  nu 10.99 cm2/s; D 3.71 cm2/s; Sc 2.96
  flow length sqrt(nu/omega): 0.265 cm
  k: limit 36.7 cm/s; full 9.5 cm/s
  full/limit: 0.259
  precursor density: 2.446e+14 cm^-3
  volume per Ga: 0.0451 nm^3
  growth: ceiling 4.05 nm/s; full 1.05 nm/s
  full growth rate: 3.78 um/h
  carrier drawn in: 63 standard L/min
Atomic hydrogen in argon:
  nu 1.42 cm2/s; D 10.82 cm2/s; Sc 0.131
  k: limit 13.20 cm/s; full 10.99 cm/s
  full/limit: 0.833
  layer D/k_limit: 0.82 cm
  inlet-gap term exp(-A Sc gap): 2.0e-04
Neglected effects, GaAs case:
  thermal diffusion multiplies k by 0.875
  growth with wafer-temperature properties, hard-sphere D: 0.78 nm/s
  buoyancy/rotation parameter: 0.33
  disc Reynolds number: 1429
  flow length/disc radius: 0.026
  inlet-gap term: 7.9e-31
  sticking for equal resistance, inlet gas density: 9.1e-04
  precursor flux/(gas number density*k): 1.0e-04
success
```
